# Choosing an Averaging Window: Uniform and Gaussian Dwell in Displacement Talbot Lithography: a numerical check

```python
"""Displacement Talbot lithography: dose under uniform and cut-Gaussian dwell.

Result under test: the dose of orders a_n behind a grating of period p is
  sum_nm a_n a_m cos((n-m)Gx + (k_n-k_m)z0) W(k_n-k_m),
where W(q) is the cosine transform of the normalized dwell density.
For a Gaussian of width sigma cut at +-h, with u=q*sigma, c=h/sigma,
  |W| <= [exp(-u^2/2) + 4 exp(-c^2/2)/(sqrt(2 pi) u)] / erf(c/sqrt 2),
which falls with q, so no matching to the beat period 2 pi/q is needed.
Lengths are in nm, wave numbers in 1/nm, G=2 pi/p, z0 is the central gap.
"""
import numpy as np
from numpy.polynomial.hermite_e import hermegauss
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, wofz

PI = np.pi
WAVELENGTH = 364.0
K = 2 * PI / WAVELENGTH
A0, A1 = 0.5, 1 / PI            # thin mask, half of each period open
NODES, WEIGHTS = np.polynomial.legendre.leggauss(500)


def kz(p, n, tilt=0.0):
    return np.sqrt(K**2 - (2 * PI * n / p + K * np.sin(tilt))**2)


def beat_period(p):
    return 2 * PI / (kz(p, 0) - kz(p, 1))


def w_uniform(q, travel):
    return np.sinc(q * travel / (2 * PI))


def w_gauss(q, sigma, h):
    u, c = q * sigma, h / sigma
    edge = np.exp(-1j * c * u) * wofz((-u + 1j * c) / np.sqrt(2))
    top = np.exp(-u**2 / 2) - np.exp(-c**2 / 2) * edge.real
    return top / erf(c / np.sqrt(2))


def bound(q, sigma, h):
    u, c = q * sigma, h / sigma
    edge = 4 * np.exp(-c**2 / 2) / (np.sqrt(2 * PI) * u)
    return (np.exp(-u**2 / 2) + edge) / erf(c / np.sqrt(2))


def dwell_nodes(h, sigma=None):
    """Quadrature positions and normalized dwell weights on [-h, h]."""
    s = h * NODES
    w = WEIGHTS * (1.0 if sigma is None else np.exp(-s**2 / (2 * sigma**2)))
    return s, w / w.sum()


def field(x, z, p, amps):
    return sum(a * np.exp(1j * (2 * PI * n * x / p + kz(p, n) * z))
               for n, a in amps.items())


def dose_direct(x, z0, p, amps, h, sigma=None):
    s, w = dwell_nodes(h, sigma)
    return np.abs(field(x[:, None], z0 + s[None, :], p, amps))**2 @ w


def dose_three(x, z0, p, w):
    g, q = 2 * PI / p, 2 * PI / beat_period(p)
    return (A0**2 + 2 * A1**2 + 2 * A1**2 * np.cos(2 * g * x)
            + 4 * A0 * A1 * w * np.cos(q * z0) * np.cos(g * x))


def width_difference(p, w):
    """Neighbouring line widths cut at the mean dose, worst gap phase."""
    def excess(x):
        return dose_three(x, 0.0, p, abs(w)) - (A0**2 + 2 * A1**2)
    left = brentq(excess, 0, p / 4)
    right = brentq(excess, p / 4, p / 2)
    return 2 * left - 2 * (p / 2 - right)


def stepped(q, sigma, h, step):
    m = np.arange(-int(h / step), int(h / step) + 1)
    w = np.exp(-(m * step)**2 / (2 * sigma**2))
    return np.sum(w * np.cos(q * m * step)) / w.sum()


# ---- design of one Gaussian scan for all periods on the mask
periods = (480.0, 500.0, 520.0)
p_mid, p_long = periods[1], periods[2]
T_mid, T_long = beat_period(p_mid), beat_period(p_long)
q_long = 2 * PI / T_long
allowed_cd = 2.0
delta = allowed_cd * PI * A1 / (np.sqrt(2) * p_long * A0)
u_design = brentq(lambda u: bound(1.0, u, u * u) - delta, 1, 10)
sigma = u_design / q_long
h = u_design * sigma
three = {-1: A1, 0: A0, 1: A1}

# ---- wave equation by finite differences, and the beat period
xs, zs, d = 73.0, 311.0, 1.0
f0 = field(xs, zs, p_mid, three)
lap = (field(xs + d, zs, p_mid, three) + field(xs - d, zs, p_mid, three)
       + field(xs, zs + d, p_mid, three) + field(xs, zs - d, p_mid, three)
       - 4 * f0) / d**2
assert abs(lap + K**2 * f0) < 1e-4 * K**2   # second-order difference error
xg = np.arange(64) * p_mid / 64
assert np.allclose(abs(field(xg, 200., p_mid, three))**2,
                   abs(field(xg, 200. + T_mid, p_mid, three))**2, atol=1e-10)

# ---- dose: integrated intensity against the transform formula
for p in periods:
    q = 2 * PI / beat_period(p)
    xp = np.arange(64) * p / 64
    for z0 in (50000.0, 50317.0):
        direct = dose_direct(xp, z0, p, three, 0.45 * T_mid)
        formula = dose_three(xp, z0, p, w_uniform(q, 0.9 * T_mid))
        assert np.max(abs(direct - formula)) < 1e-9
        direct = dose_direct(xp, z0, p, three, h, 0.6 * sigma)
        formula = dose_three(xp, z0, p, w_gauss(q, 0.6 * sigma, h))
        assert np.max(abs(direct - formula)) < 1e-9

# ---- Gaussian transform and its bound, over wide and narrow cut-offs
for u in (0.3, 1.0, 2.0, 3.5, 6.0, 12.0):
    for c in (0.3, 1.0, 2.0, 3.0, 5.0):
        s, w = dwell_nodes(c, 1.0)
        numeric = np.sum(w * np.cos(u * s))
        assert abs(numeric - w_gauss(u, 1.0, c)) < 1e-10
        assert abs(numeric) <= bound(u, 1.0, c) + 1e-12
scan_T = np.linspace(0.05, 1.0, 3000) * T_long
assert np.max(abs(w_gauss(2 * PI / scan_T, sigma, h))) <= delta
assert abs(w_gauss(2.5, 50.0, 1.0) - w_uniform(2.5, 2.0)) < 1e-3

# ---- uniform scan: residual equals the relative mismatch
for m in (1, 3):
    s, w = dwell_nodes(m * T_mid * 1.005 / 2)
    residual = abs(np.sum(w * np.cos(2 * PI * s / T_mid)))
    assert abs(residual / 0.005 - 1) < 0.02

# ---- fixed travel: best width, and harm from too narrow or too wide
best = minimize_scalar(lambda s: np.log(bound(q_long, s, h)),
                       bounds=(0.5 * sigma, 2 * sigma), method="bounded")
assert abs(best.x / sigma - 1) < 0.1
band = 2 * PI / np.linspace(beat_period(periods[0]), T_long, 400)
band_worst = [np.max(abs(w_gauss(band, r * sigma, h))) for r in (0.5, 1, 2)]
assert band_worst[0] > delta > band_worst[1] and band_worst[2] > delta

# ---- linewidth law against roots of the dose equation
law = np.sqrt(2) / PI * p_long * A0 / A1 * 0.005
assert abs(width_difference(p_long, 0.005) / law - 1) < 0.01

# ---- stepped dwell: aliases of an almost uncut Gaussian
q_mid = 2 * PI / T_mid
j = np.arange(-8, 9)
for ratio in (0.25, 0.5, 0.8):
    step = ratio * T_mid
    alias = np.exp(-sigma**2 * (q_mid - 2 * PI * j / step)**2 / 2).sum()
    alias /= np.exp(-sigma**2 * (2 * PI * j / step)**2 / 2).sum()
    assert abs(stepped(q_mid, sigma, 9 * sigma, step) - alias) < 1e-9
step_fine = stepped(q_mid, sigma, h, T_mid / 4)
step_bad = stepped(q_mid, sigma, h, T_mid)
assert abs(step_fine) < delta and step_bad > 0.99

# ---- five propagating orders
p5, duty = 800.0, 0.4
amps5 = {n: duty * np.sinc(n * duty) for n in range(-2, 3)}
T5 = beat_period(p5)
q01, q12 = kz(p5, 0) - kz(p5, 1), kz(p5, 1) - kz(p5, 2)
assert q01 < q12
sigma5 = u_design * T5 / (2 * PI)
h5 = u_design * sigma5
x5 = np.arange(64) * p5 / 64
mean5 = sum(a**2 for a in amps5.values())
residual5 = []
for half, sig in ((T5 / 2, None), (h5, sigma5)):
    ww = [w_uniform(q, T5) if sig is None else w_gauss(q, sig, half)
          for q in (q01, q12)]
    c01, c12 = 4 * amps5[0] * amps5[1] * ww[0], 4 * amps5[1] * amps5[2] * ww[1]
    z0 = 50123.0
    direct = dose_direct(x5, z0, p5, amps5, half, sig)
    fundamental = 2 * np.mean(direct * np.cos(2 * PI * x5 / p5))
    assert abs(fundamental - c01 * np.cos(q01 * z0)
               - c12 * np.cos(q12 * z0)) < 1e-9
    residual5.append((abs(c01) + abs(c12)) / mean5)
limit5 = mean5 + sum(2 * amps5[n]**2 * np.cos(4 * PI * n * x5 / p5)
                     for n in (1, 2))
assert np.max(abs(direct - limit5)) < delta * sum(map(abs, amps5.values()))**2
assert residual5[1] < residual5[0]

# ---- effects left out of the model, sized for the longest period
mean_gap, divergence, tilt = 50000.0, 1e-4, 1e-3
t, wt = hermegauss(40)
slip = kz(p_long, 1, divergence * t) - kz(p_long, -1, divergence * t)
contrast_div = abs(np.sum(wt * np.exp(1j * slip * mean_gap)) / wt.sum())
q_tilt = abs(kz(p_long, 1, tilt) - kz(p_long, -1, tilt))
contrast_tilt = w_gauss(q_tilt, sigma, h)
n_resist, r_mask, blur = 1.7, 0.5, 10.0
sin1 = WAVELENGTH / p_long


def reflect_te(sine):
    c_air, c_res = np.sqrt(1 - sine**2), np.sqrt(n_resist**2 - sine**2)
    return (c_air - c_res) / (c_air + c_res)


r0, r1 = reflect_te(0.0), reflect_te(sin1)
s, w = dwell_nodes(h, sigma)
reflected = 0.0
for z0 in mean_gap + np.linspace(0, T_long, 201):
    wave = [np.exp(1j * kz(p_long, n) * (z0 + s))
            / (1 - r_mask * r * np.exp(2j * kz(p_long, n) * (z0 + s)))
            for n, r in ((0, r0), (1, r1))]
    overlap = np.sum(w * wave[0] * wave[1].conj()).real
    reflected = max(reflected, abs(overlap) / np.sum(w * abs(wave[1])**2))
assert reflected < delta
trans_factor = (1 + r0) / (1 + r1)
G_long = 2 * PI / p_long
blur_factor = np.exp(1.5 * (G_long * blur)**2)
decay = 1 / np.sqrt((2 * G_long)**2 - K**2)
w_long = w_gauss(q_long, sigma, h)
cd_long = width_difference(p_long, w_long)

# ---- printed results
print(f"wavelength {WAVELENGTH:.0f} nm; orders a0 {A0:.4f}, a1 {A1:.4f}")
print(f"allowed width difference {allowed_cd:.1f} nm -> delta {delta:.5f}")
print(f"design u = c = {u_design:.4f}")
print(f"Gaussian sigma {sigma:.1f} nm, cut-off h {h:.1f} nm")
print(f"Gaussian total travel {2*h:.1f} nm = {2*h/T_long:.3f} longest beats")
print(f"estimate (2/pi)ln(1/delta) {2/PI*np.log(1/delta):.3f} beats")
print(f"unmatched uniform travel needed {T_long/(PI*delta)/1000:.1f} um"
      f" = {1/(PI*delta):.1f} beats")
print(f"uniform travel used {T_mid:.1f} nm (matched to {p_mid:.0f} nm)")
print(f"its matching tolerance for delta {delta*T_mid:.2f} nm")
mean_dose = 30.0
scale = mean_dose / (A0**2 + 2 * A1**2)
print(f"mean dose {mean_dose:.0f} mJ/cm2; worst gap phase below")
for p in periods:
    T = beat_period(p)
    print(f"period {p:.0f} nm: beat period {T:.1f} nm")
    for name, ww in (("uniform ", w_uniform(2 * PI / T, T_mid)),
                     ("Gaussian", w_gauss(2 * PI / T, sigma, h))):
        peaks = scale * dose_three(np.array([0, p / 2]), 0.0, p, ww)
        print(f" {name} W {ww:+.5f}, peaks {peaks[0]:.2f}/{peaks[1]:.2f}"
              f" mJ/cm2, dCD {width_difference(p, ww):.2f} nm")
T600 = beat_period(600.0)
w600 = w_gauss(2 * PI / T600, sigma, h)
assert abs(w600) > delta
print(f"outside design, 600 nm: beat {T600:.1f} nm, W {w600:+.5f}")
print("fixed travel, largest |W| over beats of 480-520 nm periods:")
for r, value in zip((0.5, 1, 2), band_worst):
    print(f" sigma x {r:.1f}: {value:.5f}")
print(f"best sigma of the bound / design sigma {best.x/sigma:.3f}")
print(f"stepped dwell, 500 nm: step T/4 W {step_fine:+.5f},"
      f" step T W {step_bad:+.3f}")
tau = 60.0
v0 = sigma * np.sqrt(2 * PI) * erf(u_design / np.sqrt(2)) / tau
print(f"exposure {tau:.0f} s: stage speed centre {v0:.1f} nm/s,"
      f" edge {v0*np.exp(u_design**2/2)/1000:.2f} um/s")
print(f"five orders, period {p5:.0f} nm, open share {duty:.1f}:")
print(f" beats 0-1 {T5:.1f} nm, 1-2 {2*PI/q12:.1f} nm")
print(f" Gaussian sigma {sigma5:.1f} nm, h {h5:.1f} nm")
print(f" fundamental/mean limit: uniform {residual5[0]:.5f},"
      f" Gaussian {residual5[1]:.5f}")
print(f"neglected effects, period {p_long:.0f} nm,"
      f" mean gap {mean_gap/1000:.0f} um:")
print(f" divergence {divergence*1e3:.1f} mrad rms:"
      f" p/2 contrast x {contrast_div:.4f}")
print(f" tilt {tilt*1e3:.1f} mrad: p/2 contrast x {contrast_tilt:.6f}")
print(f" resist index {n_resist:.1f}, mask reflection amplitude {r_mask:.1f}")
print(f" gap reflections: |W| {abs(w_long):.5f} -> {reflected:.5f}")
print(f" transmission into resist: dCD x {trans_factor:.3f}")
print(f" resist blur {blur:.0f} nm rms: dCD x {blur_factor:.3f}")
print(f" dCD with both factors {cd_long*trans_factor*blur_factor:.2f} nm")
print(f" other polarization, p/2 contrast factor at equal order amplitudes: air {1-2*sin1**2:.3f},"
      f" resist {1-2*(sin1/n_resist)**2:.3f}")
print(f" second-order evanescent decay length {decay:.1f} nm")
print("tests ok")
```

Output:

```
wavelength 364 nm; orders a0 0.5000, a1 0.3183
allowed width difference 2.0 nm -> delta 0.00544
design u = c = 3.3480
Gaussian sigma 678.5 nm, cut-off h 2271.7 nm
Gaussian total travel 4543.4 nm = 3.568 longest beats
estimate (2/pi)ln(1/delta) 3.319 beats
unmatched uniform travel needed 74.5 um = 58.5 beats
uniform travel used 1157.7 nm (matched to 500 nm)
its matching tolerance for delta 6.30 nm
mean dose 30 mJ/cm2; worst gap phase below
period 480 nm: beat period 1045.6 nm
 uniform  W -0.09501, peaks 39.42/47.44 mJ/cm2, dCD 32.68 nm
 Gaussian W +0.00044, peaks 43.45/43.41 mJ/cm2, dCD 0.15 nm
period 500 nm: beat period 1157.7 nm
 uniform  W -0.00000, peaks 43.43/43.43 mJ/cm2, dCD 0.00 nm
 Gaussian W +0.00063, peaks 43.46/43.40 mJ/cm2, dCD 0.22 nm
period 520 nm: beat period 1273.4 nm
 uniform  W +0.09858, peaks 47.59/39.27 mJ/cm2, dCD 36.78 nm
 Gaussian W +0.00318, peaks 43.56/43.30 mJ/cm2, dCD 1.17 nm
outside design, 600 nm: beat 1775.2 nm, W +0.05645
fixed travel, largest |W| over beats of 480-520 nm periods:
 sigma x 0.5: 0.24631
 sigma x 1.0: 0.00318
 sigma x 2.0: 0.03201
best sigma of the bound / design sigma 1.049
stepped dwell, 500 nm: step T/4 W +0.00017, step T W +1.000
exposure 60 s: stage speed centre 28.3 nm/s, edge 7.70 um/s
five orders, period 800 nm, open share 0.4:
 beats 0-1 3323.9 nm, 1-2 764.9 nm
 Gaussian sigma 1771.2 nm, h 5930.0 nm
 fundamental/mean limit: uniform 0.02035, Gaussian 0.00433
neglected effects, period 520 nm, mean gap 50 um:
 divergence 0.1 mrad rms: p/2 contrast x 0.9858
 tilt 1.0 mrad: p/2 contrast x 0.999739
 resist index 1.7, mask reflection amplitude 0.5
 gap reflections: |W| 0.00318 -> 0.00317
 transmission into resist: dCD x 1.174
 resist blur 10 nm rms: dCD x 1.022
 dCD with both factors 1.40 nm
 other polarization, p/2 contrast factor at equal order amplitudes: air 0.020, resist 0.661
 second-order evanescent decay length 59.1 nm
tests ok
```
